# Holding current of a thyristor with emitter shunts

**Layers.** From anode to cathode: p1, n1, p2, n2. Junctions: J1 between p1 and n1, J2 between n1 and p2, J3 between p2 and n2. The gate contact sits on p2.

**Transistors.** The npn has emitter n2, base p2, collector n1 (index $n$). The pnp has emitter p1, base n1, collector p2 (index $p$). Each base is the other transistor's collector.

**Signs.** The anode current $I$ counts positive from anode to cathode. Emitter, base and collector currents are positive in the forward active direction. The forward bias of J2 is $U$, positive when p2 is positive against n1.

**Shunts.** A current $I_{sn}$ flows from p2 to n2 past J3, and a current $I_{sp}$ flows from p1 to n1 past J1. A resistor $R$ across an emitter junction at forward voltage $V$ carries $V/R$. The gate terminal has no other connection.

**Model.** The gains $\alpha_n,\alpha_p$ lie between 0 and 1 and do not depend on current, voltage or temperature. There is no avalanche multiplication, and current injected by J2 does not feed the emitters. J2 itself follows the diode law with saturation current $I_0$. The thermal voltage is $V_T=k_BT/q$. The common-emitter gain is $\beta=\alpha/(1-\alpha)$, so $\alpha=\beta/(\beta+1)$.

**Definition.** The holding current $I_H$ is the positive anode current at which $U$ passes through zero as the current is lowered from the on-state, where $U>0$.

## Problem 1. Balance at the centre junction

Write the current through J2 in terms of the emitter currents. What does it say about a device without shunts?

**Solution.** Both shunts end on the same side of J2 as they begin. The whole anode current therefore crosses J2, from n1 to p2. It has three parts:

- electrons from n2 that reach n1, giving $\alpha_n I_{En}$;
- holes from p1 that reach p2, giving $\alpha_p I_{Ep}$;
- the diode current of J2, which runs from p2 to n1 under forward bias and so counts negative.

Hence

$$I=\alpha_n I_{En}+\alpha_p I_{Ep}-I_J,\qquad I_J=I_0\left(e^{U/V_T}-1\right).$$

The sign of $I_J$ is the sign of $U$. Also $I_J>-I_0$ at any finite bias.

Without shunts $I_{En}=I_{Ep}=I$, and

$$I_J=(\alpha_n+\alpha_p-1)\,I .$$

If $\alpha_n+\alpha_p>1$, J2 is forward biased at every positive current. With constant gains and no shunts, the model has no positive holding current. A threshold must come from the shunts.

## Problem 2. The threshold set by the shunts

Let the shunts draw fixed currents $I_{sn}$ and $I_{sp}$, not both zero, and let $\alpha_n+\alpha_p>1$. Find $I_H$ and show on which side of it the on-state lies.

**Solution.** At the cathode, $I$ divides between emitter n2 and its shunt. At the anode it divides between emitter p1 and its shunt:

$$I_{En}=I-I_{sn},\qquad I_{Ep}=I-I_{sp}.$$

Insert both in the balance:

$$I_J=(\alpha_n+\alpha_p-1)\,I-\alpha_n I_{sn}-\alpha_p I_{sp}.$$

Setting $U=0$ makes $I_J=0$, so

$$\boxed{I_H=\frac{\alpha_n I_{sn}+\alpha_p I_{sp}}{\alpha_n+\alpha_p-1}}$$

The balance then takes the form

$$I_J=(\alpha_n+\alpha_p-1)(I-I_H).$$

For $I>I_H$ the junction J2 is forward biased: this is the on-state. For $I<I_H$ it is reverse biased. Since $I_J>-I_0$, steady states with these shunt currents require

$$I>I_H-\frac{I_0}{\alpha_n+\alpha_p-1}.$$

J2 thus goes from zero bias to full reverse bias within a current interval of width $I_0/(\alpha_n+\alpha_p-1)$ below $I_H$.

## Problem 3. The same threshold from the feedback loop

Derive $I_H$ again from the base currents, in terms of $\beta_n$ and $\beta_p$. Confirm that the two forms agree.

**Solution.** At $U=0$ each collector current is $\beta$ times its base current.

Node p2 receives the pnp collector current. It supplies the npn base and the cathode shunt:

$$\beta_p I_{Bp}=I_{Bn}+I_{sn}.$$

Node n1 receives the pnp base current and the anode shunt current. It supplies the npn collector:

$$\beta_n I_{Bn}=I_{Bp}+I_{sp}.$$

Solve the pair:

$$I_{Bn}=\frac{I_{sn}+\beta_p I_{sp}}{\beta_n\beta_p-1},\qquad I_{Bp}=\frac{\beta_n I_{sn}+I_{sp}}{\beta_n\beta_p-1}.$$

Positive base currents require $\beta_n\beta_p>1$: the loop gain must exceed one. The anode current is $I_H=(\beta_p+1)I_{Bp}+I_{sp}$. In the coefficient of $I_{sp}$ the sum $(\beta_p+1)+(\beta_n\beta_p-1)$ equals $\beta_p(\beta_n+1)$. Therefore

$$\boxed{I_H=\frac{\beta_n(\beta_p+1)\,I_{sn}+\beta_p(\beta_n+1)\,I_{sp}}{\beta_n\beta_p-1}}$$

To compare with Problem 2, use $\alpha=\beta/(\beta+1)$:

$$\alpha_n+\alpha_p-1=\frac{\beta_n\beta_p-1}{(\beta_n+1)(\beta_p+1)}.$$

Multiplying numerator and denominator of the $\alpha$ form by $(\beta_n+1)(\beta_p+1)$ gives the $\beta$ form. The conditions $\alpha_n+\alpha_p>1$ and $\beta_n\beta_p>1$ are the same condition.

**Numbers.** Take a model device with assumed gains $\beta_n=$ 40 and $\beta_p=$ 0.5, and assumed shunt currents $I_{sn}=$ 0.6 mA and $I_{sp}=$ 0.1 mA. Then $I_H=$ 2.00 mA. Each milliampere past J3 adds 3.16 mA to $I_H$, and each milliampere past J1 adds 1.08 mA. The first weight is the larger because $\beta_n>\beta_p$: the numerators differ by $\beta_n-\beta_p$.

## Problem 4. One resistor, from gate to cathode

Let a resistor $R$ join gate and cathode, and let J1 have no shunt. Express $I_H$ as a multiple of the resistor current. How does the multiple depend on the gains?

**Solution.** Put $I_{sp}=0$ and $I_{sn}=V/R$, where $V$ is the forward voltage of J3 at the holding point:

$$I_H=M\,\frac{V}{R},\qquad M=\frac{\beta_n(\beta_p+1)}{\beta_n\beta_p-1}=\frac{\alpha_n}{\alpha_n+\alpha_p-1}.$$

Subtract one:

$$M-1=\frac{\beta_n+1}{\beta_n\beta_p-1}>0.$$

So $I_H$ exceeds the resistor current. The excess is the emitter current of the npn:

$$I_{En}=I_H-\frac VR=(M-1)\frac VR.$$

The derivatives are

$$\frac{\partial M}{\partial\beta_n}=-\frac{\beta_p+1}{(\beta_n\beta_p-1)^2},\qquad
\frac{\partial M}{\partial\beta_p}=-\frac{\beta_n(\beta_n+1)}{(\beta_n\beta_p-1)^2}.$$

Both are negative. More gain in either transistor lowers $M$. For $\beta_n\to\infty$ at fixed $\beta_p$,

$$M\to1+\frac1{\beta_p}.$$

A weak pnp therefore keeps $M$ above one however strong the npn is.

**Numbers.** The gains of Problem 3 give $M=$ 3.16; the limit of infinite $\beta_n$ is 3.00. With $\beta_p$ lowered to an assumed 0.1 and $\beta_n$ unchanged, $M$ rises to 14.7.

## Problem 5. The junction voltage at the holding point

The voltage $V$ is not free: J3 must carry $I_{En}$ at that voltage. Let

$$I_{En}=I_S\left(e^{V/V_T}-1\right).$$

Find the equation for $V$. Show that it has one positive root under a stated condition, and that the on-state still lies above $I_H$.

**Solution.** Equate the diode current to the emitter current of Problem 4:

$$I_S\left(e^{V/V_T}-1\right)=(M-1)\frac VR.$$

With $u=V/V_T$ this reads

$$e^u-1=a\,u,\qquad a=\frac{(M-1)V_T}{R\,I_S}.$$

To see the structure, write $x=I_{En}$ and keep $U$ free. Then $V(x)=V_T\ln(1+x/I_S)$ and $I=I_{Ep}=x+V(x)/R$. The balance at J2 becomes

$$I_J(x)=(\alpha_n+\alpha_p-1)\,x-(1-\alpha_p)\frac{V(x)}R.$$

Four facts settle the matter:

1. $I_J(0)=0$.
2. $V(x)$ is concave, so $I_J(x)$ is convex.
3. The slope at $x=0$ is negative when $a>1$, because $M-1=(1-\alpha_p)/(\alpha_n+\alpha_p-1)$.
4. For large $x$ the linear term outgrows the logarithm, so $I_J>0$.

Hence for $a>1$ there is one positive zero. $I_J$ is negative below it and positive above it. Since $I$ rises with $x$, the on-state occupies $I>I_H$.

The minimum lies at $x=(a-1)I_S$, with depth

$$|I_J|_{\max}=(1-\alpha_p)\frac{V_T}{R}\left(\ln a-1+\frac1a\right).$$

J2 can supply no reverse current of $I_0$ or more. If the depth exceeds $I_0$, a whole interval of anode currents around the minimum has no steady state. This interval separates the low-current blocking states from the states near $I_H$.

**Iteration.** The equation can be written as

$$V=V_T\ln\left(1+\frac{(M-1)V}{R\,I_S}\right).$$

The derivative of the right side with respect to $V$ is positive and smaller than $V_T/V$. For trial values above $V_T$, repeated insertion therefore converges to the positive root.

## Problem 6. A silicon sensitive-gate SCR with a 1 kΩ resistor

A silicon sensitive-gate SCR has $R=$ 1000 Ω between gate and cathode and no shunt at J1. The temperature is 300 K. Model it with the gains of Problem 3 and with assumed saturation currents $I_S=$ 10⁻¹⁴ A for J3 and $I_0=$ 10⁻⁸ A for J2. Find the holding current and all branch currents.

**Solution.** The thermal voltage is $V_T=$ 25.9 mV, and $a=$ 5.58 × 10⁹. The condition $a>1$ holds.

Start the iteration from an assumed trial value of 0.6 V. The first step gives 0.6615 V and the second 0.6640 V. The root is

$V=$ 0.6641 V.

The resistor current is $V/R=$ 0.664 mA, and the holding current is

$I_H=M\,V/R=$ **2.10 mA**.

The branch currents follow from Problem 3 with $I_{sp}=0$:

| Branch | Formula | Current (mA) |
|---|---|---|
| gate resistor | $V/R$ | 0.664 |
| npn base | $I_{Bn}=(V/R)/(\beta_n\beta_p-1)$ | 0.0350 |
| npn collector = pnp base | $\beta_nI_{Bn}$ | 1.40 |
| pnp collector | $\beta_p\beta_nI_{Bn}$ | 0.699 |
| anode | $(\beta_p+1)\beta_nI_{Bn}$ | 2.10 |

The pnp collector current equals the sum of resistor and npn base current, as node p2 demands. The resistor takes a fraction $1/M=$ 0.317 of the anode current.

The depth of the minimum in Problem 5 is 0.370 mA, which exceeds $I_0$. The model therefore has a gap of anode currents without a steady state. A device whose current is lowered through $I_H$ and on into this gap cannot stay there; the steady states below the gap are blocking states.

## Problem 7. Choosing the resistor

Keep the model of Problem 6 at the same temperature.

(a) By what factor does $I_H$ fall when $R$ is raised to 10000 Ω?

(b) Which $R$ gives $I_H=$ 5 mA?

**Solution.** (a) Differentiate $e^u-1=au$ with respect to $a$:

$$\left(e^u-a\right)\frac{du}{da}=u.$$

At the positive root the convex curve $e^u-1$ crosses the line $au$ from below, so $e^u>a$ and $du/da>0$. A larger $R$ means a smaller $a$ and a smaller $V$. Thus $I_H=MV/R$ falls faster than $1/R$.

At 10000 Ω the root is $V=$ 0.602 V, and $I_H=$ 0.190 mA. The current has dropped by a factor of 11.0, more than the tenfold change of $R$.

(b) With $I_H$ prescribed no iteration is needed. Problem 4 gives the emitter current, the diode law gives the voltage, and $I_H=MV/R$ gives the resistor:

$$I_{En}=\frac{M-1}{M}I_H,\qquad V=V_T\ln\left(1+\frac{I_{En}}{I_S}\right),\qquad R=\frac{MV}{I_H}.$$

The values are $I_{En}=$ 3.42 mA, $V=$ 0.687 V and $R=$ 434 Ω.

## Problem 8. The same SCR when hot

Return to $R=$ 1000 Ω. Let the saturation current of J3 vary by the assumed law

$$I_S(T)\propto T^3e^{-E_g/(k_BT)},$$

with a gap held constant at the silicon value $E_g=$ 1.12 eV (300 K; compiled value, Wing 2021). Find the slope of $I_H$ at 300 K and the value of $I_H$ at 400 K.

**Solution.** At the root of Problem 6, $e^{V/V_T}=$ 1.43 × 10¹¹. Drop the 1 beside it and take logarithms:

$$\ln I_S+\frac{V}{V_T}=\ln\frac{(M-1)V}{R}.$$

Differentiate with respect to $T$, using

$$\frac{d\ln I_S}{dT}=\frac3T+\frac{E_g}{k_BT^2},\qquad \frac{d}{dT}\frac V{V_T}=\frac{1}{V_T}\left(\frac{dV}{dT}-\frac VT\right).$$

Collect the terms in $dV/dT$:

$$\frac{dV}{dT}=-\frac{E_g/q+3V_T-V}{T\,(1-V_T/V)}.$$

Here $V$ lies above $V_T$ and below $E_g/q$, so the slope is negative. Its value is −1.85 mV/K.

Since $M$ and $R$ are constant, $I_H$ is proportional to $V$:

$$\frac1{I_H}\frac{dI_H}{dT}=\frac1V\frac{dV}{dT}.$$

This equals −0.279 percent per kelvin.

For 400 K solve the full equation of Problem 5 again. The saturation current has grown to 1.20 × 10⁻⁹ A. The root is $V=$ 0.470 V, and

$I_H=$ **1.49 mA**.

The modelled SCR holds at 2.10 mA at 300 K and at 1.49 mA at 400 K. With constant gains, the whole decrease comes from the lower junction voltage across the gate resistor.